**Impact-ionization threshold in GaN and the effect of Debye screening**

For parabolic bands the program asserts that the threshold transfer obeys $q^2=(2m_eE_g/\hbar^2)(1+\mu)/(1+2\mu)$, where $E_g$ is the gap and $\mu=m_e/m_h$ is the ratio of electron to hole mass. It compares this formula and the threshold energy with a minimization over all final wave vectors in three dimensions, and the smallest transfer above threshold with a constrained minimization. The screening factor $(1+q_D^2/q^2)^{-2}$, with $q_D$ the inverse Debye length, is compared with a Fourier quadrature of the screened potential. Further assertions compare the static response of a Maxwellian gas with a sum over occupations, and the real part of its dynamic response with principal-value integrals. For rough GaN values the output gives a threshold of 3.97 eV and a transfer of 3.91 nm$^{-1}$. Electrons at $10^{17}$ cm$^{-3}$ and 300 K then lower the squared Coulomb element by 0.10 % in the Debye model, and the program asserts that this is below one percent. The dynamic response gives a still smaller change of opposite sign, +0.005 %. A Kane dispersion puts the initial wave vector beyond the zone edge along the $c$ axis, too far from the zone centre for a dispersion fitted there to be trusted.

## Check in Python

```python
"""Impact-ionization threshold in GaN and Debye screening of its Coulomb element.
Result under test, for parabolic bands with mu = m_e/m_h and gap Eg:
  q_th^2 = (2 m_e Eg/hbar^2) (1+mu)/(1+2 mu)      momentum transfer at threshold
  |M_screened|^2/|M_bare|^2 = (1 + qD^2/q^2)^-2   qD = inverse Debye length
and the reduction is below 1 % for 1e17 cm^-3 electrons at 300 K.
Units inside: eV, nm, masses in free-electron masses. Material values are rough.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import minimize, brentq
from scipy.special import dawsn, wofz

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m0, eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9                  # e^2/eps0, eV nm
KB = sc.k / sc.e                                  # eV/K
gap, me, mh = 3.4, 0.20, 1.0
eps_static, eps_high, c_axis = 9.0, 5.3, 0.52
density_cm, temp, field_MV = 1e17, 300.0, 3.0
density, kT = density_cm * 1e-21, KB * temp
mu = me / mh


def debye_q2(eps, n=density, t=temp):
    return COUL * n / (eps * KB * t)


def reduction(x):
    return 1 - (1 + x)**-2


# Derived threshold formulas
A = (1 + 2 * mu) / (1 + mu)
kappa2 = me * gap / HB
E_th = A * gap
k_th = np.sqrt(A * kappa2)
q_th = np.sqrt(kappa2 / A)
k_final = k_th * mu / (1 + 2 * mu)
transfer_energy = E_th - HB * k_final**2 / me


# Independent threshold: minimize over all final wave vectors in 3D
def electron_energy(k2, alpha):
    g = HB * k2 / me
    return 2 * g / (1 + np.sqrt(1 + 4 * alpha * g))


def final_energy(v, k1, alpha):
    a, b = v[:3], v[3:]
    hole = np.array([0, 0, k1]) - a - b
    return (gap + electron_energy(a @ a, alpha) + electron_energy(b @ b, alpha)
            + HB * (hole @ hole) / mh)


start = np.random.default_rng(1).normal(0, 0.5, 6)


def best_final(k1, alpha):
    return minimize(final_energy, start, args=(k1, alpha), method="BFGS",
                    options={"gtol": 1e-7})


def numeric_threshold(alpha):
    k1 = brentq(lambda k: electron_energy(k * k, alpha)
                - best_final(k, alpha).fun, 1.0, 12.0, xtol=1e-9)
    v = best_final(k1, alpha).x
    q = np.linalg.norm(np.array([0, 0, k1]) - v[:3])
    return electron_energy(k1 * k1, alpha), k1, q, v


E_num, k_num, q_num, v_num = numeric_threshold(0.0)
assert abs(E_num / E_th - 1) < 1e-5
assert abs(q_num / q_th - 1) < 1e-4
assert np.linalg.norm(v_num[:3] - v_num[3:]) < 1e-3   # direct = exchange transfer


# Smallest transfer above threshold, formula against constrained minimization
def q_min(ratio):
    k1 = k_th * np.sqrt(ratio)
    return (k1 - np.sqrt(k1**2 - A * kappa2)) / A


for ratio in (1.5, 2.0):
    k1 = k_th * np.sqrt(ratio)
    guess = np.array([0, 0, 1, 0, 0, 1]) * k1 * mu / (1 + 2 * mu)
    res = minimize(lambda v: np.sum((np.array([0, 0, k1]) - v[:3])**2), guess,
                   method="SLSQP", options={"ftol": 1e-12, "maxiter": 500},
                   constraints={"type": "ineq", "fun": lambda v:
                                ratio * E_th - final_energy(v, k1, 0.0)})
    assert abs(np.sqrt(res.fun) / q_min(ratio) - 1) < 1e-3

# Debye screening at threshold, tested by Fourier quadrature of exp(-r/L)/r
qD2 = debye_q2(eps_static)
debye_length = 1 / np.sqrt(qD2)
x = qD2 / q_th**2
main = reduction(x)


def fourier(length):
    val = quad(lambda r: np.exp(-r / length), 0, 30 * length, weight="sin",
               wvar=q_th, limit=500, epsabs=1e-11, epsrel=1e-11)[0]
    return 4 * np.pi * val / q_th


main_quad = 1 - (fourier(debye_length) / fourier(2000.0))**2
assert abs(main_quad - main) < 1e-6    # 2000 nm stands for no screening
assert main < 0.01


# Static response of a Maxwellian gas relative to Debye, from occupations
def static_response(q):
    sig = np.sqrt(me * kT / (2 * HB))
    edge, num = q / 2 + 10 * sig, 200000
    step = 2 * edge / num
    k = -edge + (np.arange(num) + 0.5) * step
    occ = lambda p: np.exp(-p**2 / (2 * sig**2)) / (sig * np.sqrt(2 * np.pi))
    return kT * step * np.sum((occ(k - q / 2) - occ(k + q / 2))
                              / (2 * HB * k * q / me))


E_q = HB * q_th**2 / me
y = np.sqrt(E_q / (4 * kT))
static_factor = dawsn(y) / y
assert abs(static_response(q_th) / static_factor - 1) < 1e-5
assert abs(static_response(0.005) - 1) < 1e-3         # Debye limit at small q

# Dynamic response at the true energy transfer
spread = np.sqrt(2 * E_q * kT)


def mean_inverse(a):
    return -1j * np.sqrt(np.pi / 2) / spread * wofz(a / (np.sqrt(2) * spread))


def mean_inverse_quad(a):
    return -quad(lambda t: np.exp(-t * t / 2) / np.sqrt(2 * np.pi), -30, 30,
                 weight="cauchy", wvar=a / spread, limit=500)[0] / spread


for a in (transfer_energy - E_q, transfer_energy + E_q):
    assert abs(mean_inverse_quad(a) / mean_inverse(a).real - 1) < 1e-5
chi = mean_inverse(transfer_energy - E_q) - mean_inverse(transfer_energy + E_q)
eps_gas = 1 - debye_q2(eps_high) * kT / q_th**2 * chi
dynamic_change = abs(eps_gas)**-2 - 1
assert abs(dynamic_change) < main

# Degeneracy: (dn/d eta)/n from Fermi integrals, against its dilute expansion
Nc = 2 * (me * kT / (4 * np.pi * HB))**1.5


def fermi_density(eta):
    return Nc * 4 / np.sqrt(np.pi) * quad(
        lambda s: s * s / (np.exp(s * s - eta) + 1), 0, 8, epsabs=1e-13)[0]


eta = brentq(lambda e: fermi_density(e) / density - 1, -10, 2)
degeneracy = (fermi_density(eta + 1e-3) - fermi_density(eta - 1e-3)) / 2e-3 / density
assert abs(degeneracy - (1 - density / Nc / 2**1.5)) < 1e-3

# Other neglected effects
x_one = 0.99**-0.5 - 1
q_one = np.sqrt(qD2 / x_one)
n_one = density_cm * x_one / x
s_one = (q_th / q_one + q_one / q_th) / 2
E_one = E_th * s_one**2                     # energy where q_min reaches q_one
assert abs(q_min(s_one**2) / q_one - 1) < 1e-9
no_background = reduction(debye_q2(1.0) / q_th**2)
assert no_background < 0.01
reduced_mass = me * mh / (me + mh)
broadening = (HB / reduced_mass * (field_MV * 0.1)**2)**(1 / 3)
alpha = (1 - me)**2 / gap
E_kane, k_kane, q_kane, _ = numeric_threshold(alpha)
assert q_kane > q_th

pc = 100
print(f"gap {gap} eV, m_e {me} m0, m_h {mh} m0, mu {mu:.2f}")
print(f"permittivity static {eps_static}, high-frequency {eps_high}")
print(f"electron density {density_cm:.1e} cm^-3, T {temp:.0f} K, kT {kT:.5f} eV")
print(f"hbar^2/(2 m0) = {HB:.5f} eV nm^2")
print(f"factor A = {A:.4f}")
print(f"kappa^2 = 2 m_e Eg/hbar^2 = {kappa2:.3f} nm^-2")
print(f"threshold energy, formula = {E_th:.4f} eV")
print(f"threshold energy, 3D minimization = {E_num:.4f} eV")
print(f"initial wave vector k1 = {k_th:.3f} nm^-1")
print(f"final electron wave vector = {k_final:.3f} nm^-1")
print(f"threshold transfer q, formula = {q_th:.4f} nm^-1")
print(f"threshold transfer q, 3D minimization = {q_num:.4f} nm^-1")
print(f"threshold q^2 = {q_th**2:.3f} nm^-2")
print(f"hbar q = {q_th * 1e9 * sc.hbar:.3e} kg m/s")
print(f"energy transfer = {transfer_energy:.3f} eV")
print(f"Debye length = {debye_length:.2f} nm")
print(f"qD = {np.sqrt(qD2):.4f} nm^-1, qD^2 = {qD2:.5f} nm^-2")
print(f"x = qD^2/q^2 = {x:.3e}")
print(f"reduction of squared element, formula = {pc*main:.4f} %")
print(f"reduction of squared element, quadrature = {pc*main_quad:.4f} %")
print(f"q at which reduction is 1 % = {q_one:.3f} nm^-1")
print(f"density at which reduction is 1 % (Debye) = {n_one:.2e} cm^-3")
print(f"reduction, high-frequency permittivity = "
      f"{pc*reduction(debye_q2(eps_high)/q_th**2):.4f} %")
print(f"reduction, no background screening = {pc*no_background:.4f} %")
print(f"reduction, extreme mass ratio q^2=kappa^2/2 = "
      f"{pc*reduction(2*qD2/kappa2):.4f} %")
print(f"reduction at 450 K = {pc*reduction(debye_q2(eps_static, t=450)/q_th**2):.4f} %")
for ratio in (1.5, 2.0):
    print(f"at {ratio} E_th: smallest q = {q_min(ratio):.3f} nm^-1, "
          f"reduction = {pc*reduction(qD2/q_min(ratio)**2):.4f} %")
print(f"energy where smallest q gives 1 % = {E_one:.2f} eV")
print(f"recoil energy hbar^2 q^2/2m_e = {E_q:.3f} eV, y = {y:.3f}")
print(f"static gas response relative to Debye = {static_factor:.5f}")
print(f"reduction with that static response = {pc*reduction(x*static_factor):.5f} %")
print(f"signed change, dynamic response = {pc*dynamic_change:+.5f} %")
print(f"effective density of states Nc = {Nc*1e21:.3e} cm^-3")
print(f"degeneracy factor on qD^2 = {degeneracy:.4f}")
print(f"field {field_MV} MV/cm: gap broadening energy = {broadening:.3f} eV")
print(f"reduction with gap lowered by it = "
      f"{pc*reduction(x*gap/(gap-broadening)):.4f} %")
print(f"Kane nonparabolicity alpha = {alpha:.3f} eV^-1")
print(f"Kane threshold energy = {E_kane:.3f} eV")
print(f"Kane k1 = {k_kane:.3f} nm^-1, q = {q_kane:.3f} nm^-1")
print(f"reduction at Kane q = {pc*reduction(qD2/q_kane**2):.4f} %")
print(f"c = {c_axis} nm, zone edge along c = {np.pi/c_axis:.3f} nm^-1")
print("all tests passed")
```

It prints:

```
gap 3.4 eV, m_e 0.2 m0, m_h 1.0 m0, mu 0.20
permittivity static 9.0, high-frequency 5.3
electron density 1.0e+17 cm^-3, T 300 K, kT 0.02585 eV
hbar^2/(2 m0) = 0.03810 eV nm^2
factor A = 1.1667
kappa^2 = 2 m_e Eg/hbar^2 = 17.848 nm^-2
threshold energy, formula = 3.9667 eV
threshold energy, 3D minimization = 3.9667 eV
initial wave vector k1 = 4.563 nm^-1
final electron wave vector = 0.652 nm^-1
threshold transfer q, formula = 3.9113 nm^-1
threshold transfer q, 3D minimization = 3.9113 nm^-1
threshold q^2 = 15.298 nm^-2
hbar q = 4.125e-25 kg m/s
energy transfer = 3.886 eV
Debye length = 11.34 nm
qD = 0.0882 nm^-1, qD^2 = 0.00778 nm^-2
x = qD^2/q^2 = 5.084e-04
reduction of squared element, formula = 0.1016 %
reduction of squared element, quadrature = 0.1016 %
q at which reduction is 1 % = 1.242 nm^-1
density at which reduction is 1 % (Debye) = 9.91e+17 cm^-3
reduction, high-frequency permittivity = 0.1724 %
reduction, no background screening = 0.9088 %
reduction, extreme mass ratio q^2=kappa^2/2 = 0.1741 %
reduction at 450 K = 0.0677 %
at 1.5 E_th: smallest q = 2.025 nm^-1, reduction = 0.3784 %
at 2.0 E_th: smallest q = 1.620 nm^-1, reduction = 0.5900 %
energy where smallest q gives 1 % = 11.91 eV
recoil energy hbar^2 q^2/2m_e = 2.914 eV, y = 5.309
static gas response relative to Debye = 0.01807
reduction with that static response = 0.00184 %
signed change, dynamic response = +0.00511 %
effective density of states Nc = 2.244e+18 cm^-3
degeneracy factor on qD^2 = 0.9845
field 3.0 MV/cm: gap broadening energy = 0.274 eV
reduction with gap lowered by it = 0.1105 %
Kane nonparabolicity alpha = 0.188 eV^-1
Kane threshold energy = 4.623 eV
Kane k1 = 6.737 nm^-1, q = 5.727 nm^-1
reduction at Kane q = 0.0474 %
c = 0.52 nm, zone edge along c = 6.042 nm^-1
all tests passed
```
